Quantum capacitance of a two-valley silicon inversion layer

**Problem**

An electron inversion layer forms in unstrained silicon at a (001) interface with SiO₂. The conduction band has six valleys, one in each direction along the three cubic axes. Each is an ellipsoid with mass m_l = 0.916 along its own axis and m_t = 0.19 across it, in units of the free-electron mass. The quantum capacitance per area is C_q = e² dn/dμ, where n is the electron density per area and μ is the Fermi level measured from the bottom of the occupied subband.

(a) Which valleys hold the lowest subband, and what is their in-plane mass?

(b) Find C_q at zero temperature for independent electrons in one parabolic subband, and evaluate it. What does a small splitting between the valleys change?

(c) Show how C_q enters the gate capacitance, and evaluate the effect for the device below.

(d) Find C_q at temperature T and evaluate it at 300 K. How does the inversion capacitance change?

(e) Estimate the change that exchange makes at zero temperature.

(f) Estimate the effects of nonparabolicity, level broadening and tunnelling.

The device has a 2.0 nm oxide under a metal gate, n = 5.0×10¹² cm⁻² and a depletion charge density N_dep = 3.0×10¹² cm⁻². The relative permittivities are ε_s = 11.7 for silicon and ε_ox = 3.9 for the oxide. The mobility is 300 cm²/Vs. These are rough values for a bulk silicon transistor in strong inversion.

The confined levels come from a Schrödinger–Poisson calculation in the Hartree approximation, with a hard wall at the oxide, no image potential, and N_dep held fixed. The field of the depletion charge is taken as uniform across the thin electron layer. Its zero-temperature results are:

- lowest level, above the conduction-band edge at the interface: E₀ = 180.9 meV
- gap to the second subband of the same valleys: 90.9 meV
- gap to the first subband of the other valleys: 87.3 meV
- kinetic energy of motion normal to the interface: 48.1 meV
- confinement capacitance C_conf = e²/(dE₀/dn): 11.71 μF/cm²

**Solution**

Formulas are in Hartree atomic units (ħ = e = m₀ = 1, Coulomb energy 1/r) unless e or ħ is shown. Device numbers are in engineering units.

**(a) The lowest valleys**

Let z be normal to the interface. The two valleys along z have normal mass 0.916 and in-plane mass 0.19 in both directions. The other four have normal mass 0.19.

All six feel the same confining potential V(z). For any trial wavefunction the normal kinetic energy is

∫ |dψ/dz|² dz / (2m_z),

which falls as m_z rises, while the potential energy does not depend on m_z. The minimum of the sum is therefore lower for the heavier normal mass. The lowest subband belongs to the two valleys along z, and its in-plane mass is the light one, m = 0.19.

**(b) Counting states at zero temperature**

In a periodic area A, each plane wave occupies an area (2π)²/A of wavevector space. A filled circle of radius k_F thus holds k_F²/(4π) electrons per unit area for each spin and valley. With two spins and two valleys, g = 4, and

n = g k_F²/(4π).

The parabolic band gives μ = k_F²/(2m), so k_F² = 2mμ and

n = g m μ/(2π).

The density is linear in μ. Its slope D = dn/dμ is the density of states, and since e = 1,

C_q = D = g m/(2π).

Numerically, 4 × 0.19/(2π) = 0.12096. The atomic unit of capacitance per area is e²/(E_h a₀²) = 210.26 μF/cm², with E_h the Hartree energy and a₀ the Bohr radius. Hence

C_q = 0.12096 × 210.26 μF/cm² = 25.4 μF/cm².

The density has dropped out because a parabolic band in two dimensions has a constant density of states. As a test, plane waves were counted one by one in a periodic square 20 μm wide. The states added between 20 and 40 meV gave 25.43 μF/cm², in agreement with the formula.

Now let one valley lie higher by Δ. Each valley contributes a slope D/2, so for μ > Δ

n = (D/2)μ + (D/2)(μ − Δ) = Dμ − DΔ/2.

The splitting shifts the line but leaves its slope alone. The same count with Δ = 1 meV again gave 25.43 μF/cm². For 0 < μ < Δ one valley is filled and C_q is halved. With D = 1.587×10¹⁴ eV⁻¹cm⁻², the upper valley starts to fill at n = DΔ/2, about 8×10¹⁰ cm⁻² for 1 meV. The device is far above that density.

There is also an upper limit. Here

μ = n/D = 5.0×10¹²/(1.587×10¹⁴) eV = 31.5 meV,

well below both gaps, so one subband is occupied. Repeating the Schrödinger–Poisson calculation at higher densities shows that the next subband begins to fill at 1.8×10¹³ cm⁻². The oxide field is e(n + N_dep)/(ε₀ε_ox), with ε₀ the vacuum permittivity. In the device n + N_dep = 8.0×10¹² cm⁻², which gives 3.71 MV/cm. Where the next subband begins to fill, n + N_dep = 21.3×10¹² cm⁻², so the field is 3.71 × 21.3/8.0 = 9.9 MV/cm, close to breakdown. In this hard-wall model that subband is the second one of the twofold valleys, although at 5.0×10¹² cm⁻² the fourfold subband is slightly nearer. The two gaps are so close that their order, and the threshold itself, should not be carried over to a real interface. Penetration of the wavefunction into the oxide lowers the levels with the light normal mass much more than those with the heavy one, which makes the fourfold subband fill first and at a lower density.

**(c) The gate capacitance**

Measured from the band edge at the interface, the Fermi level is

E_F(n) = E₀(n) + n/D.

The first term depends on n because added electrons change the confining potential. The oxide field follows from the total charge n + N_dep, and the gate voltage obeys

eV_g = constant + E₀(n) + n/D + e²(n + N_dep)/C_ox,

where C_ox is the oxide capacitance per area. Differentiating with respect to n at fixed N_dep, and using e²/C_gate = d(eV_g)/dn, gives

1/C_gate = 1/C_ox + 1/C_conf + 1/C_q.

The three terms act as capacitors in series. The last two form the inversion capacitance C_inv:

1/C_inv = 1/11.71 + 1/25.43 = 0.0854 + 0.0393 = 0.1247 cm²/μF,

so C_inv = 8.02 μF/cm². The quantum term supplies about a third of 1/C_inv. The value 25.4 μF/cm² is therefore not the capacitance of the whole inversion layer.

The Fermi level used here can be tested against the total energy. The energy needed to add an electron must equal the derivative of the energy per area (kinetic, plus electrostatic energy in the silicon) with respect to n. That derivative is 212.43 meV, the same as E₀ + n/D from the level calculation.

The oxide has C_ox = 1.727 μF/cm², so

1/C_gate = 0.5790 + 0.1247 = 0.7037 cm²/μF, C_gate = 1.42 μF/cm².

Without the quantum term, and with C_conf held fixed, the result would be 1.505 μF/cm². The quantum term lowers the gate capacitance by about 6% of that value.

The same effect can be stated as extra oxide. In atomic units a plate capacitor has C = ε/(4πd) per area. Setting this equal to g m/(2π) gives

d = ε_ox/(2 g m) = 3.9/(2 × 4 × 0.19) = 2.57 a₀ = 0.136 nm.

This length does not depend on the actual oxide thickness, so its relative weight grows as the oxide is thinned.

**(d) Finite temperature**

For one subband, the Fermi function f(E) = 1/(1 + exp[(E − μ)/kT]) gives

n = D ∫₀^∞ f(E) dE = D kT ln(1 + exp(μ/kT)).

Differentiating,

dn/dμ = D exp(μ/kT)/(1 + exp(μ/kT)) = D[1 − 1/(1 + exp(μ/kT))].

The formula for n says that 1 + exp(μ/kT) = exp[n/(D kT)]. Therefore

C_q(T) = e²D [1 − exp(−n/(D kT))].

For n ≫ D kT this returns the zero-temperature value. For n ≪ D kT the exponential can be expanded, and C_q → e²n/(kT), in which the mass no longer appears. At 300 K, kT = 25.9 meV and D kT is about 4.1×10¹² cm⁻², so the device lies between the two limits. With n/D = 31.5 meV,

C_q = 25.43 × [1 − exp(−31.5/25.9)] = 17.9 μF/cm².

This one-subband value is too low here, because at 300 K higher subbands are also occupied. With the levels E_i held fixed, each subband i contributes its own density of states D_i times its occupation at the bottom:

C_q = e² Σ D_i f(E_i).

The fourfold valleys have elliptical energy contours. An ellipse with masses m_t and m_l encloses the area 2πμ√(m_t m_l), so √(0.19 × 0.916) = 0.417 replaces m. Relative to the twofold subband, the density of states is larger by the factor (4 × 0.417)/(2 × 0.19) = 4.4.

The self-consistent calculation at 300 K puts 80.2% of the electrons in the lowest subband and gives C_q = 21.9 μF/cm². The one-subband formula, applied to those 80.2%, shows that the lowest subband supplies about 15.9 μF/cm². The remaining 6.0 μF/cm² comes from the higher subbands and partly replaces what heat removed. These shares depend on the hard wall. Penetration into the oxide brings the fourfold subbands down, which moves more electrons into them and raises C_q at 300 K. At 77 K the full sum is 25.2 μF/cm², so the zero-temperature result is already good to about 1% in this model.

The inversion capacitance also depends on how the levels move as electrons are added. The density depends on the differences E_F − E_i, so a small change obeys

dn = Σ D_i f(E_i) (dE_F − dE_i).

Dividing by dn and by Σ D_i f(E_i), and solving for dE_F/dn,

e²/C_inv = dE_F/dn = e²/C_q + ⟨dE_i/dn⟩,

where the average has weights D_i f(E_i). At zero temperature it reduces to dE₀/dn, the confinement term of part (c). The self-consistent calculation at 300 K gives C_inv = 7.17 μF/cm², against 8.02 μF/cm² at zero temperature. The lower C_q explains part of this fall: with the confinement term kept at its zero-temperature value,

1/C_inv = 1/11.71 + 1/21.86 = 0.1311 cm²/μF, C_inv = 7.6 μF/cm².

The rest comes from the level term. At 300 K it is 1/7.17 − 1/21.86 = 0.094 cm²/μF instead of 0.085, so the occupied levels rise faster with density, on this average, than the lowest level does at zero temperature.

**(e) Exchange**

Independent electrons leave out exchange, which lowers the energy of an electron through the others of its own spin and valley. Exchange between different valleys needs a large momentum transfer and is neglected. Exchange also shifts the subband bottom, so the reference for μ must be stated. In this part μ is measured from the Hartree subband bottom E₀. This is the choice that fits the series law of part (c), where E₀ already has its own term. To first order, the shift of an electron on the Fermi circle is

Σ = −∫ v(|**k** − **k′**|) d²k′/(2π)²,

with **k′** running over the filled disc and v(q) the Coulomb interaction in the layer. Put the origin at the electron's own point on the rim. A point at distance q and angle φ from the outward normal lies inside the disc if

k_F² + 2k_F q cos φ + q² < k_F², that is, cos φ < −q/(2k_F).

This allows an angular range 2 arccos(q/2k_F), so

Σ = −(1/2π²) ∫₀^{2k_F} q arccos(q/2k_F) v(q) dq.

Consider first a sheet of zero thickness at the interface, with no gate. Then v = 2π/(κq), where κ = (11.7 + 3.9)/2 = 7.8. With x = q/(2k_F), and since the integral of arccos x from 0 to 1 equals 1,

Σ = −2k_F/(πκ).

For g = 4, n = k_F²/π and dk_F/dn = π/(2k_F), so dΣ/dn = −1/(κk_F). Relative to 1/D = π/(2m), the exchange term is

D dΣ/dn = −2m/(πκk_F).

With k_F = 0.396 nm⁻¹ this is −0.74. It is a large correction, and it grows as n^(−1/2) when the density falls.

The sheet overstates the effect, mainly for two reasons: the real electrons lie deeper in the silicon, farther from the oxide with its lower permittivity, and their layer is thick. Screening by the gate reduces the effect a little more. A charge at depth z′ produces at depth z the interaction

(2π/ε_s q)[exp(−q|z − z′|) + R exp(−q(z + z′))].

In the oxide, of thickness t, the potential must vanish at the metal, so it varies as sinh[q(z + t)]. Continuity of the potential and of the normal displacement at z = 0 requires

ε_s(1 − R) = ε_ox coth(qt)(1 + R),

R = [ε_s − ε_ox coth(qt)]/[ε_s + ε_ox coth(qt)].

Averaging over the calculated electron profile in both z and z′ gives v(q). With the profile held fixed as n varies, the exchange term becomes −0.386, and

C_q = 25.43/(1 − 0.386) = 41.4 μF/cm².

Exchange alone thus raises C_q by about 60% of its independent-electron value, with μ measured from the Hartree bottom. The sign depends on this choice. In the thin sheet, for example, exchange lowers the subband bottom by k_F/κ, which is more than the 2k_F/(πκ) at the Fermi circle. Measured from the shifted bottom, μ would therefore rise faster with density, and C_q would fall. This figure measures the size of the omission; it is not a prediction, since correlation and the response of the profile are left out. The gate capacitance is much less sensitive. Replacing 25.43 by 41.4 in the series law moves it from 1.42 to 1.45 μF/cm², about 2%.

**(f) Nonparabolicity, broadening and tunnelling**

A simple nonparabolic band obeys E(1 + αE) = γ, where γ is the parabolic kinetic energy and α is roughly 0.5 eV⁻¹. Since dγ = (1 + 2αE)dE, and the number of states per interval dγ is unchanged, the density of states is multiplied by

1 + 2αE = √(1 + 4αγ).

Taking the normal and in-plane parts together, γ = 48.1 + 31.5 = 79.6 meV, and the factor is √1.159 = 1.08.

Scattering broadens the levels. If the lifetime is taken equal to the transport time τ = m × mobility/e, the width is Γ = ħ/τ = 20.3 meV. A Lorentzian of this full width turns the step in the density of states into the factor

1/2 + (1/π) arctan(2μ/Γ) = 1/2 + (1/π) arctan(3.10) = 0.90,

with μ kept at 31.5 meV. The mobility is a room-temperature figure, so this indicates a scale; a cleaner layer has a smaller correction.

For tunnelling through the oxide, take a barrier of roughly 3.1 eV and a tunnelling mass of 0.5. Let U be the barrier height above the silicon band edge at the interface, m_ox the tunnelling mass and x the distance into the oxide. The oxide field lowers the barrier with slope F = 4π(n + N_dep)/ε_ox, which is 0.371 eV/nm here. The semiclassical transmission is

P = exp[−(2/ħ) ∫₀^t √(2m_ox(U − E₀ − Fx)) dx],

which is about 9×10⁻¹¹. An electron strikes the barrier at a rate of order E₀/(2πħ), so its escape rate is

w = P E₀/(2πħ).

The level width is ħw = P E₀/(2π), which comes to about 3×10⁻⁹ meV. The current density is the charge per area times the escape rate, e n w, about 3×10⁻³ A/cm². The width is negligible beside μ.

**The model beside a real transistor**

A 2 nm oxide and a sheet density of several 10¹² cm⁻² belong to the regime of bulk silicon transistors in strong inversion. The oxide field in the example is 3.7 MV/cm, below the rough 10 MV/cm at which good SiO₂ breaks down. Such devices usually work near room temperature, which breaks the zero-temperature assumption. Within the Hartree model, going from zero temperature to 300 K moves C_q from 25.4 to 21.9 μF/cm². The inversion capacitance moves from 8.02 to 7.17 μF/cm², through the lower C_q and the changed level term together. At low temperature the largest correction estimated here is exchange. The model also omits penetration of the wavefunction into the oxide, which raises the inversion capacitance by an amount comparable with the thermal drop just quoted, the image potential felt by a single electron near the interface, changes of the depletion charge with gate voltage, and depletion inside a polysilicon gate where one is used. The value near 25 μF/cm² is thus the band density of states of two silicon valleys expressed as a capacitance, for independent electrons at zero temperature. In a measured gate capacitance the corresponding term is changed by temperature and by interactions, and it is only one series term among several. The numerical output lists the values used above.

Computed values

```
in-plane mass, normal mass (m0): 0.19, 0.916
C_q in atomic units: 0.12096
atomic unit of capacitance/area: 210.26 uF/cm2
C_q formula: 25.43 uF/cm2
C_q from counted states: 25.43 uF/cm2
same, valleys split by 1 meV: 25.43 uF/cm2
density of states D: 1.587e+14 1/(eV cm2)
oxide thickness equivalent to C_q: 0.136 nm
relative permittivity Si, SiO2: 11.7, 3.9
electron density: 5.0e+12 1/cm2
depletion charge density: 3.0e+12 1/cm2
oxide thickness: 2.0 nm
Fermi energy above subband: 31.5 meV
E0 above interface band edge: 180.9 meV
gap to second twofold subband: 90.9 meV
gap to first fourfold subband: 87.3 meV
next subband fills at: 1.83e+13 1/cm2
ladder of that next subband: twofold
mean electron depth, T=0: 1.28 nm
Fermi level from band edge: 212.43 meV
same from total energy: 212.43 meV
confinement capacitance: 11.71 uF/cm2
inversion capacitance, T=0: 8.02 uF/cm2
oxide capacitance: 1.727 uF/cm2
gate capacitance, T=0: 1.421 uF/cm2
gate capacitance without C_q term: 1.505 uF/cm2
C_q one subband, 77 K: 25.21 uF/cm2
C_q all subbands, 77 K: 25.24 uF/cm2
C_q one subband, 300 K: 17.91 uF/cm2
C_q all subbands, 300 K: 21.86 uF/cm2
share in lowest subband, 300 K: 80.2 %
inversion capacitance, 300 K: 7.17 uF/cm2
Fermi wavevector: 0.396 1/nm
exchange term / (1/C_q), thin sheet no gate: -0.739
exchange term / (1/C_q), real layer + gate: -0.386
C_q with layer exchange, T=0: 41.41 uF/cm2
nonparabolicity parameter: 0.5 1/eV
normal kinetic energy: 48.1 meV
nonparabolic factor on C_q: 1.077
mobility: 300 cm2/Vs
level width hbar/tau: 20.3 meV
broadening factor on C_q: 0.901
oxide field: 3.71 MV/cm
oxide barrier, tunnelling mass: 3.1 eV, 0.5 m0
tunnelling level width: 2.6e-09 meV
tunnelling current estimate: 3.2e-03 A/cm2
```
